\section*{Question}

\textbf{How much vertical blocking voltage does a GaN-on-silicon switch gain when its substrate floats?}

I am modelling a symmetric lateral GaN switch: two terminals, each with its own gate, on an insulating buffer that lies on a conducting silicon substrate. If I tie the substrate to the source, the whole off-state voltage lies across the buffer under the drain, so the vertical blocking voltage is the voltage $V_b$ that this buffer path withstands. Now I leave the substrate unconnected, so that it couples to the source through a capacitance $C_s$ and to the drain through a capacitance $C_d$. The way from drain to source then crosses the buffer twice. Do I get $2V_b$, and what happens if $C_s\neq C_d$? I would like to see two derivations by different methods, and what each of them assumes.

\section*{Answer}

If the substrate is uncharged, the buffer passes no current, and each buffer path withstands $V_b$ in either polarity, the largest voltage the switch blocks vertically is
\begin{equation}
V_{\max}=V_b\left[1+\min\left(\frac{C_s}{C_d},\frac{C_d}{C_s}\right)\right]\le 2V_b .
\label{eq:result}
\end{equation}
You get $2V_b$ for $C_s=C_d$ and less for any other ratio. The first derivation below solves the field problem for the potential of the substrate. The second minimises an energy with respect to the charge that the supply has moved, and makes no use of the substrate potential.

\subsection*{Setting and conventions}

``Source'' means the source metal together with its gate and the part of the two-dimensional electron gas connected to it; ``drain'' means the corresponding group on the other side. Each gate is held at a fixed off-state voltage relative to its own terminal, so the potentials within a group change together and the group counts as one conductor. The channel between the two groups is depleted and carries no current. The substrate is the third conductor.

In the reference state the switch is off and source, drain and substrate are connected to one another. All potentials, fields and charges below are changes from this state, and $V_b$ is measured from it too. The source stays at potential $0$, the drain is raised to $V\ge0$, and the substrate takes the potential $u$ and carries the net charge $Q$. The voltages across the source path and the drain path are
\begin{equation}
v_s=u,\qquad v_d=V-u .
\label{eq:paths}
\end{equation}
I write $C_\Sigma=C_s+C_d$ and use four premises.

\begin{enumerate}
\item[(P1)] The substrate is a single conductor, and no displacement flux leaves the system formed by source, drain and substrate.
\item[(P2)] The dielectrics are linear and the conductors keep their shapes, so the edges of the electron gas do not move. The built-in polarisation charge and the trapped charge keep their reference values.
\item[(P3)] The substrate is disconnected in the reference state and no charge crosses the buffer afterwards, so $Q=0$.
\item[(P4)] The switch blocks as long as $|v_s|\le V_b$ and $|v_d|\le V_b$. Lateral breakdown between the terminals is not counted, so $V_{\max}$ is the vertical limit.
\end{enumerate}

\subsection*{Derivation 1: the field equation and Gauss's law}

By (P2) the polarisation charge and the trapped charge are the same in the biased state and in the reference state, and they cancel when the two Poisson equations are subtracted. The change $\phi$ of the potential in the dielectric therefore obeys
\begin{equation}
\nabla\cdot(\hat\varepsilon\,\nabla\phi)=0 .
\label{eq:laplace}
\end{equation}
Here $\hat\varepsilon$ is the permittivity tensor, which is symmetric and positive definite and may vary from layer to layer. The boundary values are $0$ on the source, $V$ on the drain and $u$ on the substrate. By (P1) the normal flux vanishes on the outer boundary.

Define three unit solutions $\psi_s$, $\psi_d$ and $\psi_w$ of \eqref{eq:laplace}, for source, drain and substrate (wafer). Each equals $1$ on its own conductor and $0$ on the other two. Their sum solves \eqref{eq:laplace} and equals $1$ on all three conductors. The constant function $1$ does the same, so the uniqueness theorem gives
\begin{equation}
\psi_s+\psi_d+\psi_w=1 .
\end{equation}
By superposition the solution for the actual boundary values is $\phi=V\psi_d+u\psi_w$. Eliminating $\psi_w$ turns this into
\begin{equation}
\phi=u-u\,\psi_s+(V-u)\,\psi_d .
\label{eq:phi}
\end{equation}

Let $S$ be the surface of the substrate and $\mathbf n$ its normal, pointing into the dielectric. Gauss's law gives the charge on the substrate as
\begin{equation}
Q=-\int_S \mathbf n\cdot\hat\varepsilon\,\nabla\phi\;dA .
\label{eq:gauss}
\end{equation}
The two coupling capacitances are defined as the fluxes of the unit solutions through the same surface:
\begin{equation}
C_s=\int_S \mathbf n\cdot\hat\varepsilon\,\nabla\psi_s\;dA,\qquad
C_d=\int_S \mathbf n\cdot\hat\varepsilon\,\nabla\psi_d\;dA .
\label{eq:caps}
\end{equation}
By the maximum principle $\psi_s$ and $\psi_d$ are non-negative in the dielectric. They vanish on $S$, so their gradients there point along $\mathbf n$, and neither integrand is negative. Both terminals are taken to couple to the substrate, so $C_s>0$ and $C_d>0$.

Inserting \eqref{eq:phi} into \eqref{eq:gauss} gives
\begin{equation}
Q=C_s\,u-C_d\,(V-u)=C_\Sigma\,u-C_d V .
\label{eq:Q}
\end{equation}
Flux that runs directly from drain to source does not cross $S$, so the direct capacitance between the terminals is absent from this relation. Premise (P3) sets $Q=0$, which fixes $u$, and \eqref{eq:paths} becomes
\begin{equation}
v_s=\frac{C_d}{C_\Sigma}\,V,\qquad v_d=\frac{C_s}{C_\Sigma}\,V .
\label{eq:divider}
\end{equation}
The path with the smaller capacitance thus carries the larger voltage.

Both voltages are non-negative, so (P4) amounts to the two conditions
\begin{equation}
V\le V_b\left(1+\frac{C_s}{C_d}\right)\quad\text{(source path)},\qquad
V\le V_b\left(1+\frac{C_d}{C_s}\right)\quad\text{(drain path)} .
\label{eq:two}
\end{equation}
The largest $V$ that meets both is the smaller of the two right-hand sides, which is \eqref{eq:result}. The two ratios are reciprocal, so the smaller is at most $1$ and equals $1$ when $C_s=C_d$. Reversing the sign of $V$ reverses both voltages in \eqref{eq:divider}, so the same limit holds for $|V|$ in either blocking direction.

\subsection*{Derivation 2: minimum energy and a charge budget}

Treat each buffer path as an element whose state is fixed by the charge it holds. The drain path holds $+q_d$ on the drain and $-q_d$ on the substrate surface facing it. The source path holds $+q_s$ on the substrate surface and $-q_s$ on the source. The net charge of the substrate is $q_s-q_d$, so (P3) restricts the admissible states to
\begin{equation}
q_s=q_d=q .
\end{equation}
A third element, of capacitance $C_0>0$ and charge $q_0$, represents the direct coupling between drain and source.

In this derivation a capacitance is defined by the work needed to charge the element. For a linear element, (P2), adding $dq'$ to the charge $q'$ takes the work $q'\,dq'/C_i$, so the stored energy is
\begin{equation}
U_i(q)=\int_0^q\frac{q'}{C_i}\,dq'=\frac{q^2}{2C_i} .
\label{eq:U}
\end{equation}
The energies of the three elements are taken to add. The supply has delivered the charge $q+q_0$ at the fixed voltage $V$ and has lost the energy $V(q+q_0)$. The energy of switch and supply together is therefore
\begin{equation}
\mathcal E(q,q_0)=\frac{q^2}{2C_s}+\frac{q^2}{2C_d}+\frac{q_0^2}{2C_0}-V\,(q+q_0) .
\label{eq:E}
\end{equation}

Any current in the leads or within the substrate produces Joule heat at the expense of $\mathcal E$, so the equilibrium state is the minimum of $\mathcal E$. Define $C$ by
\begin{equation}
\frac1C=\frac1{C_s}+\frac1{C_d}
\label{eq:series}
\end{equation}
and complete the squares:
\begin{equation}
\mathcal E=\frac{(q-CV)^2}{2C}+\frac{(q_0-C_0V)^2}{2C_0}-\frac12\,(C+C_0)\,V^2 .
\end{equation}
The last term does not depend on the charges, and the first two are non-negative. The minimum is unique and lies at
\begin{equation}
q=CV,\qquad q_0=C_0V .
\label{eq:qmin}
\end{equation}
The direct coupling draws its own charge and has no effect on $q$.

Next, express the rating of a path as a charge. A single path connected to a supply of voltage $v$ has the energy $q^2/(2C_i)-vq$, whose minimum is at $q=C_iv$. It reaches its rating at $v=V_b$, when it holds the charge $C_iV_b$. Since the charge fixes the state of the path, (P4) is equivalent to $|q|\le C_iV_b$ for each path, however that charge was put there.

In the floating switch both paths hold the same charge, so the smaller of the two budgets is used up first:
\begin{equation}
q_{\max}=V_b\,\min(C_s,C_d) .
\end{equation}
By \eqref{eq:qmin} the supply voltage that moves this charge is
\begin{equation}
V_{\max}=\frac{q_{\max}}{C}
=V_b\,\min(C_s,C_d)\left(\frac1{C_s}+\frac1{C_d}\right)
=V_b\left[1+\frac{\min(C_s,C_d)}{\max(C_s,C_d)}\right].
\label{eq:second}
\end{equation}
The last fraction is the smaller of $C_s/C_d$ and $C_d/C_s$, so this is \eqref{eq:result} again. The term $1$ belongs to the path that has used its whole budget. The fraction is the share of its own budget that the other path has used at that moment, and it cannot exceed $1$.

\subsection*{The symmetric switch and the cost of a mismatch}

If the conductors and dielectrics are mirror symmetric, the reflection exchanges $\psi_s$ and $\psi_d$, and \eqref{eq:caps} gives $C_s=C_d$. The substrate then sits at $V/2$ and $V_{\max}=2V_b$. For unequal capacitances, \eqref{eq:result} can be written as
\begin{equation}
V_{\max}=\frac{2V_b}{1+\delta},\qquad \delta=\frac{|C_s-C_d|}{C_\Sigma} .
\end{equation}
The maximum is a cusp, so a mismatch of either sign costs voltage in first order. For $C_s/C_d\to\infty$ the substrate follows the source and $V_{\max}\to V_b$, which is your tied-substrate case.

For numbers, take a model with a uniform buffer of thickness $L$ whose $c$ axis is normal to the wafer. The terminals are plates of areas $A_s$ and $A_d$, and the field is taken to be vertical and confined to the columns beneath them. With $z$ the height above the substrate, $\psi_i=z/L$ in the column under terminal $i$, and \eqref{eq:caps} gives
\begin{equation}
C_i=\frac{\varepsilon_0\varepsilon_\parallel A_i}{L} .
\end{equation}
Permittivity and thickness cancel from $C_d/C_s=A_d/A_s$, so in this model the area ratio sets the gain.

Use the static dielectric constant of GaN along $c$, $\varepsilon_\parallel=$ 10.4 (compiled value at 300 K, Ioffe Institute). Assume $L=$ 4 $\mu$m, $A_s=A_d=$ 1 mm$^2$ and $V_b=$ 800 V; all numbers that follow belong to this model. Each path has a capacitance of 23.0 pF. At the limit of 1.60 kV, each holds 18.4 nC and carries a field of 2 MV/cm. Enlarging the drain area at fixed source area gives the following values at the limit.

\begin{center}
\begin{tabular}{cccc}
$C_d/C_s$ & $v_s$ (V) & $v_d$ (V) & $V_{\max}$ (kV)\\
\hline
1 & 800 & 800 & 1.60\\
1.5 & 800 & 533 & 1.33\\
2 & 800 & 400 & 1.20\\
4 & 800 & 200 & 1
\end{tabular}
\end{center}

A larger drain pulls the substrate towards the drain potential, so the path under the source is the one that reaches $V_b$.

\subsection*{What each route assumes}

\textbf{Derivation 1} assumes from the start that the substrate is an equipotential, so that $v_s+v_d=V$, and it imposes $Q=0$ as the last condition on the field. It needs linearity at the outset, because \eqref{eq:phi} is a superposition. It needs no division of the device into separate elements and no energy principle. Fringing fields, layered buffers and anisotropy are all contained in the definitions \eqref{eq:caps}, so the voltage division \eqref{eq:divider} holds for any fixed geometry that satisfies (P1)--(P3). The limit \eqref{eq:result} needs (P4) in addition.

\textbf{Derivation 2} builds in $Q=0$ from the start and obtains the sum of the voltages as its equilibrium condition: $\partial\mathcal E/\partial q=0$ reads $q/C_s+q/C_d=V$. It assumes that the device divides into elements whose energies add, that one charge fixes the state of each, and that the charges have relaxed to the minimum. It takes the capacitances as given and needs no field solution.

Linearity enters the second route through \eqref{eq:U}, and it can be relaxed there. Let $U_s(q)$ and $U_d(q)$ be differentiable and strictly convex, with $U_i'(0)=0$, and let $q_{b,i}$ be the charge at which $U_i'=V_b$. The minimum of $\mathcal E$ then lies at $V=U_s'(q)+U_d'(q)$, which increases with $q$, so
\begin{equation}
V_{\max}=U_s'(q_m)+U_d'(q_m),\qquad q_m=\min(q_{b,s},\,q_{b,d}) .
\end{equation}
One term equals $V_b$ and the other is at most $V_b$. For nonlinear paths, doubling therefore requires that both hold the same charge at their rating.

\textbf{The ceiling} $2V_b$ needs less than either route. From \eqref{eq:paths} and (P4) alone, $V=v_s+v_d\le2V_b$, whatever mechanism fixes the substrate potential.

\subsection*{The premises both routes share}

\textbf{No further coupling.} Suppose the substrate also faces a heat sink at source potential, through a capacitance $C_p$ whose insulation does not limit the voltage. In Derivation 1 the heat sink becomes part of the source conductor, so $C_s$ is replaced by $C_s+C_p$. For a switch with $C_s=C_d$,
\begin{equation}
V_{\max}=V_b\left(1+\frac{C_s}{C_s+C_p}\right).
\end{equation}
An assumed $C_p=$ 10 pF lowers the limit of the symmetric model from 1.60 kV to 1.36 kV.

\textbf{Equal ratings in both polarities.} For $V>0$ the field points from the terminal to the substrate in the drain path, and from the substrate to the terminal in the source path. Mirror symmetry does not relate these two polarities, so the common value $V_b$ in (P4) is a separate premise. With ratings $V_{b,s}$ and $V_{b,d}$ for the polarity that each path sees, \eqref{eq:two} becomes
\begin{equation}
V_{\max}=\min\left[V_{b,s}\left(1+\frac{C_s}{C_d}\right),\;V_{b,d}\left(1+\frac{C_d}{C_s}\right)\right].
\end{equation}
A switch with $C_s=C_d$ then blocks twice the smaller rating.

\textbf{An uncharged substrate.} Let the substrate carry a fixed charge with $|Q|<C_\Sigma V_b$, so that both paths are within their rating at $V=0$. Equation \eqref{eq:Q} gives $v_s=(C_dV+Q)/C_\Sigma$ and $v_d=(C_sV-Q)/C_\Sigma$. Both rise with $V$, and the first to reach $V_b$ sets
\begin{equation}
V_{\max}=\min\left(\frac{C_\Sigma V_b-Q}{C_d},\;\frac{C_\Sigma V_b+Q}{C_s}\right).
\end{equation}
The charge $Q=(C_s-C_d)V_b$ makes both entries equal to $2V_b$, so it compensates a mismatch for this blocking direction. For $C_s=C_d$ the limit is $2V_b-|Q|/C_s$, and charge of either sign lowers it. An assumed $Q=$ 5 nC leaves the symmetric model with 1.38 kV.

\textbf{No current through the buffer.} Give the two paths constant conductances $G_s$ and $G_d$, each for the polarity that it sees. The charge on the substrate then changes at the rate
\begin{equation}
\frac{dQ}{dt}=G_d\,(V-u)-G_s\,u .
\end{equation}
Apply a step from $0$ to $V$ at $t=0$, starting from $Q=0$. Finite currents move no charge during the step itself, so \eqref{eq:divider} is the initial condition. For $t>0$, \eqref{eq:Q} gives $C_\Sigma\,du/dt=G_dV-(G_s+G_d)\,u$, and the fraction $x=u/V$ is
\begin{equation}
x(t)=g+(k-g)\,e^{-t/\tau},\qquad
k=\frac{C_d}{C_\Sigma},\quad g=\frac{G_d}{G_s+G_d},\quad \tau=\frac{C_\Sigma}{G_s+G_d} .
\end{equation}
Since $1-e^{-t/\tau}\le t/\tau$, the departure from capacitive division obeys $|x-k|\le|g-k|\,t/\tau$. Equation \eqref{eq:result} is thus the capacitive limit, reached for $t/\tau\to0$.

The fraction $x$ moves monotonically from $k$ towards $g$, so during a blocking interval of length $T$ each path has its largest voltage at one end of the interval. Hence
\begin{equation}
V_{\max}(T)=\frac{V_b}{\max\left[k,\;1-k,\;x(T),\;1-x(T)\right]} ,
\end{equation}
and for a step that is held indefinitely
\begin{equation}
V_{\max}(\infty)=V_b\left[1+\min\left(\frac{C_s}{C_d},\frac{C_d}{C_s},\frac{G_s}{G_d},\frac{G_d}{G_s}\right)\right].
\end{equation}
With assumed conductances $G_s=$ 1 nS and $G_d=$ 3 nS, the symmetric model has $\tau=$ 11.5 ms. It blocks 1.54 kV for an interval of 1 ms and 1.07 kV indefinitely. To hold $2V_b$ from the step onwards, a switch with leaking paths needs both $C_s=C_d$ and $G_s=G_d$.